# Why one long overdriven write pulse beats two separated halves: a program that tests the result

```python
"""
Result under test: for a perpendicular macrospin bit driven well above
threshold (g**2*delta >> 1), to leading order in 1/delta, the write
error of a long pulse is W = A*exp(-lam*tau); two half pulses separated by full
relaxation give A**2*exp(-lam*tau), i.e. they are worse by the factor A.
  delta : energy barrier / kT          drive : current / critical current (i)
  tau   : time / tau_D, tau_D = (1+alpha^2)/(alpha*gamma*mu0*Hk)
  g     : drive - 1                    z     : cos(polar angle), thermal start near z = +1
  C     : squared angle that the linear growth law must reach for z = 0
  A     : C*delta*g/drive              lam   : 2g + (2-g)/(g*delta)
The drive is constant during the reversal. In a tunnel junction this means fixed
voltage, and the currents given are those for perpendicular moments.
The reference side solves the Fokker-Planck equation in Legendre functions.
An error means that the bit ends in the z > 0 well after final relaxation;
only the comparison with the vector simulation counts z > 0 at the pulse end.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

REST = 10.0   # duration of a full relaxation, in tau_D


def reach_squared(z, drive):
    """Squared linear-growth angle equivalent to the position z."""
    g = drive - 1
    return (2 * (1 - z) * (2 / (1 + z)) ** (g / (drive + 1))
            * (g / (drive - z)) ** (2 / (drive + 1)))


def prefactor(drive, delta):
    return reach_squared(0.0, drive) * delta * (drive - 1) / drive


def decay_rate(drive, delta):
    g = drive - 1
    return 2 * g + (2 - g) / (g * delta)


class Bit:
    """Fokker-Planck propagation in orthonormal Legendre functions."""

    def __init__(self, delta, size=260):
        self.delta, self.size = delta, size
        x, w = np.polynomial.legendre.leggauss(400)
        self.z, self.w = (x + 1) / 2, w / 2          # upper hemisphere
        self.basis = self.functions(self.z)
        self.upper = self.w @ self.basis             # integral over z > 0
        weight = np.exp(delta * (self.z**2 - 1))
        weight /= self.w @ weight
        self.thermal_density = weight
        self.start = (self.w * weight) @ self.basis
        self.rest = self.evolve(0.0, REST)
        self.final = self.upper @ self.rest          # ends in upper well

    def functions(self, z):
        order = np.arange(self.size)
        vander = np.polynomial.legendre.legvander(z, self.size - 1)
        return vander * np.sqrt(order + 0.5)

    def evolve(self, drive, time):
        m = np.arange(self.size, dtype=float)
        b = m[1:] / np.sqrt(4 * m[1:]**2 - 1)
        position = np.diag(b, 1) + np.diag(b, -1)
        slope = np.diag((m[1:] + 1) * b, -1) + np.diag(-m[:-1] * b, 1)
        drift = slope @ (drive * np.eye(self.size) - position)
        diffusion = np.diag(m * (m + 1)) / (2 * self.delta)
        return expm(-(drift + diffusion) * time)

    def errors(self, drive, half_time):
        """Errors of the half pulse, the long pulse and the separated pair."""
        half = self.evolve(drive, half_time)
        after = half @ self.start
        return (self.final @ after, self.final @ (half @ after),
                self.final @ (half @ (self.rest @ after)))


# ---------------- example: rough CoFeB/MgO junction ----------------
diameter, thickness = 40e-9, 1.6e-9
magnetization, mu0_hk, alpha = 1.0e6, 0.25, 0.01
temperature, polarization, drive = 300.0, 0.6, 2.0
pulse = 20e-9
area = np.pi * diameter**2 / 4
barrier = mu0_hk * magnetization * area * thickness / 2
delta = barrier / (const.k * temperature)
gamma = const.physical_constants["electron gyromag. ratio"][0]
tau_D = (1 + alpha**2) / (alpha * gamma * mu0_hk)
half_time = pulse / 2 / tau_D
g = drive - 1
C = reach_squared(0.0, drive)
A = prefactor(drive, delta)
lam = decay_rate(drive, delta)

# noiseless travel to the equator, integrated from the equation of motion
for test_drive in (1.5, 2.0, 3.0):
    small = 1e-3
    travel = quad(lambda q: 1 / (np.tanh(1.0) * 0 + np.sin(np.exp(q))
                  * (test_drive - np.cos(np.exp(q)))) * np.exp(q),
                  np.log(small), np.log(np.pi / 2), epsabs=1e-11)[0]
    numeric_C = small**2 * np.exp(2 * (test_drive - 1) * travel)
    assert abs(numeric_C / reach_squared(0.0, test_drive) - 1) < 1e-4

bit = Bit(delta)
W_half, W_long, W_pair = bit.errors(drive, half_time)
half = bit.evolve(drive, half_time)
after_half = half @ bit.start

# vector Landau-Lifshitz simulation against the Fokker-Planck equation;
# the damping drops out of the polar motion in scaled time, so 0.1 serves
rng = np.random.default_rng(7)
count, damping, step, mc_time = 30000, 0.1, 0.05, 3.0
grid = np.linspace(0, 1, 40001)
cdf = np.cumsum(np.exp(delta * (grid**2 - 1)))
mz = np.interp(rng.random(count), cdf / cdf[-1], grid)
phi = 2 * np.pi * rng.random(count)
rho = np.sqrt(1 - mz**2)
spin = np.array([rho * np.cos(phi), rho * np.sin(phi), mz])


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def increment(m, kick):
    field = kick.copy()
    field[2] += m[2] * step
    damped = damping * field
    damped[2] -= damping * drive * step
    return -cross(m, field + cross(m, damped))


noise = np.sqrt(2 * step * damping / (2 * delta * (1 + damping**2)))
for _ in range(int(round(mc_time / damping / step))):
    kick = noise * rng.standard_normal((3, count))
    first = increment(spin, kick)
    second = increment(spin + first, kick)
    spin = spin + (first + second) / 2
    spin /= np.sqrt((spin**2).sum(axis=0))
mc_error = np.mean(spin[2] > 0)
fp_error = bit.upper @ (bit.evolve(drive, mc_time) @ bit.start)
mc_sigma = np.sqrt(fp_error * (1 - fp_error) / count)
assert abs(mc_error - fp_error) < 4 * mc_sigma + 0.003   # sampling + time step

# error law, product rule and penalty; neglected terms are of order 1/delta
W_formula = 1 - np.exp(-A * np.exp(-lam * 2 * half_time))
assert abs(W_long / W_formula - 1) < 0.06
assert abs(W_pair / W_half**2 - 1) < 0.005
penalty = W_pair / W_long
assert abs(penalty / A - 1) < 0.06

# decay rate from the slope of the computed error
longer = bit.evolve(drive, 1.0) @ (half @ after_half)
rate_numeric = np.log(W_long / (bit.final @ longer))
assert abs(rate_numeric - lam) < 0.5 / delta

# dependence of failure on the starting angle
angle0 = 0.10
backward = (bit.final @ half) @ half
on_axis, tilted = bit.functions(np.array([1.0, np.cos(angle0)])) @ backward
start_ratio = tilted / on_axis
start_formula = np.exp(-g * delta * angle0**2)
assert abs(start_ratio / start_formula - 1) < 0.04

# angles of the bits that have not crossed after the first half
density = bit.basis @ after_half
density /= bit.w @ density
theta2 = np.arccos(bit.z)**2
rms_survivor = np.sqrt(bit.w @ (density * theta2))
rms_thermal = np.sqrt(bit.w @ (bit.thermal_density * theta2))
x, w = np.polynomial.legendre.leggauss(200)
cone_density = bit.functions(0.75 + x / 4) @ after_half
inside = (w / 4) @ cone_density / (bit.upper @ after_half)
inside_formula = reach_squared(0.5, drive) / C
assert abs(inside / inside_formula - 1) < 0.03
assert rms_survivor > 3 * rms_thermal

# continuing carries no prefactor
continued = W_long / W_half
continued_formula = np.exp(-lam * half_time)
assert abs(continued / continued_formula - 1) < 0.03

# penalty grows while the angle relaxes in the gap
gaps = [0.0, 0.5, 1.0, 2.0, 4.0]
gap_errors = [bit.final @ (half @ (bit.evolve(0.0, gap) @ after_half))
              for gap in gaps]
sequence = np.array(gap_errors + [W_pair])
assert np.all(sequence[1:] > sequence[:-1] * 0.999)
assert abs(gap_errors[0] / W_long - 1) < 1e-3

# extra on-time with which the pair matches the long pulse
extra = np.log(A) / lam
W_matched = bit.errors(drive, half_time + extra / 2)[2]
assert abs(W_matched / W_long - 1) < 0.10

# the deviation from A falls as delta rises; other drives
_, one, two = bit.errors(drive, 5.5)
deviation = two / one / A - 1
double_bit = Bit(2 * delta)
_, one, two = double_bit.errors(drive, 5.5)
penalty_double = two / one
deviation_double = penalty_double / prefactor(drive, 2 * delta) - 1
assert abs(deviation_double) < 0.7 * abs(deviation) + 0.003
scan = []
for other in (2.5, 3.0):
    _, one, two = bit.errors(other, 5.5 / (other - 1))
    scan.append((other, two / one, prefactor(other, delta)))
    assert abs(scan[-1][1] / scan[-1][2] - 1) < 0.10

# at drive 0.7, well below threshold, the escape is nearly memoryless
_, sub_long, sub_pair = bit.errors(0.7, 400.0)
assert sub_long < 0.5 and 0.95 < sub_pair / sub_long < 1.2

# basis convergence
_, coarse_long, coarse_pair = Bit(delta, 200).errors(drive, half_time)
shift = max(abs(coarse_long / W_long - 1), abs(coarse_pair / W_pair - 1))
assert shift < 1e-3

# size of neglected effects
critical = 4 * const.e * alpha * barrier / (const.hbar * polarization)
current = drive * critical
resistance_area, oxide, breakdown = 5e-12, 1e-9, 10.0
voltage = current / area * resistance_area
field = voltage / oxide / 1e8
conductivity, stiffness, side_field = 10.0, 1.5e-11, 0.010
heating = voltage * current / (2 * conductivity * diameter)
delta_hot = barrier / (const.k * (temperature + heating))
wall = np.pi * np.sqrt(stiffness / (mu0_hk * magnetization / 2))
_, weak_long, weak_pair = bit.errors(0.95 * drive, half_time)

print(f"diameter, free layer: {diameter*1e9:.0f} nm, {thickness*1e9:.1f} nm")
print(f"magnetization: {magnetization/1e6:.1f} MA/m")
print(f"mu0*Hk: {mu0_hk:.2f} T; damping: {alpha:.2f}")
print(f"temperature: {temperature:.0f} K; polarization: {polarization:.1f}")
print(f"barrier delta: {delta:.2f} kT")
print(f"time unit tau_D: {tau_D*1e9:.3f} ns")
print(f"drive i: {drive:.1f}; long pulse: {pulse*1e9:.0f} ns")
print(f"half pulse in tau_D: {half_time:.3f}")
print(f"C: {C:.4f} rad^2; prefactor A: {A:.2f}")
print(f"decay rate, formula: {lam:.4f} per tau_D")
print(f"decay rate, computed: {rate_numeric:.4f} per tau_D")
print(f"error of one half pulse: {W_half:.3e}")
print(f"error of long pulse, computed: {W_long:.3e}")
print(f"error of long pulse, formula: {W_formula:.3e}")
print(f"error of separated pair, computed: {W_pair:.3e}")
print(f"square of half-pulse error: {W_half**2:.3e}")
print(f"penalty pair/long, computed: {penalty:.2f}")
print(f"failure of second half if continued: {continued:.3e}")
print(f"same from exp(-lam*tau/2): {continued_formula:.3e}")
print(f"thermal rms angle: {np.degrees(rms_thermal):.2f} deg")
print(f"survivor rms angle: {np.degrees(rms_survivor):.2f} deg")
print(f"survivors within 60 deg, computed: {inside:.4f}")
print(f"survivors within 60 deg, formula: {inside_formula:.4f}")
print(f"failure ratio, start {angle0:.2f} rad to axis: {start_ratio:.4f}")
print(f"same ratio, formula: {start_formula:.4f}")
for gap, value in zip(gaps, gap_errors):
    print(f"gap {gap*tau_D*1e9:.2f} ns: pair error {value:.3e}")
print(f"full relaxation gap: {REST*tau_D*1e9:.1f} ns")
print(f"extra on-time for the pair: {extra*tau_D*1e9:.2f} ns")
print(f"pair error with extra on-time: {W_matched:.3e}")
print(f"penalty/A - 1 at delta: {100*deviation:.2f} %")
print(f"penalty/A - 1 at 2*delta: {100*deviation_double:.2f} %")
print(f"penalty at 2*delta: {penalty_double:.2f}")
for other, ratio, predicted in scan:
    print(f"drive {other:.1f}: penalty {ratio:.2f}, A {predicted:.2f}")
print(f"drive 0.7, {800*tau_D*1e6:.2f} us: long error {sub_long:.4f}")
print(f"drive 0.7: pair/long {sub_pair/sub_long:.4f}")
print(f"vector simulation, {mc_time:.0f} tau_D: error {mc_error:.4f}")
print(f"Fokker-Planck: {fp_error:.4f}; sampling sigma {mc_sigma:.4f}")
print(f"basis 200 to 260, largest relative shift: {shift:.1e}")
print(f"critical current: {critical*1e6:.1f} uA; used {current*1e6:.1f} uA")
print(f"RA: {resistance_area*1e12:.0f} ohm um^2; oxide {oxide*1e9:.0f} nm")
print(f"voltage: {voltage:.3f} V; barrier field: {field:.2f} MV/cm")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")
print(f"rough heat conductivity: {conductivity:.0f} W/(m K)")
print(f"heating: {heating:.1f} K; delta when hot: {delta_hot:.2f}")
print(f"rough exchange stiffness: {stiffness*1e12:.0f} pJ/m")
print(f"wall width: {wall*1e9:.1f} nm")
print(f"tilt by {side_field*1e3:.0f} mT in plane: "
      f"{np.degrees(side_field/mu0_hk):.2f} deg")
print(f"current 5% low: long {weak_long:.3e}, pair {weak_pair:.3e}")
print(f"current 5% low: penalty {weak_pair/weak_long:.2f}")
assert field < breakdown
print("finished without a failed check")
```

Running it gives:

```
diameter, free layer: 40 nm, 1.6 nm
magnetization: 1.0 MA/m
mu0*Hk: 0.25 T; damping: 0.01
temperature: 300 K; polarization: 0.6
barrier delta: 60.68 kT
time unit tau_D: 2.272 ns
drive i: 2.0; long pulse: 20 ns
half pulse in tau_D: 4.402
C: 1.5874 rad^2; prefactor A: 48.16
decay rate, formula: 2.0165 per tau_D
decay rate, computed: 2.0157 per tau_D
error of one half pulse: 6.913e-03
error of long pulse, computed: 9.718e-07
error of long pulse, formula: 9.400e-07
error of separated pair, computed: 4.777e-05
square of half-pulse error: 4.779e-05
penalty pair/long, computed: 49.16
failure of second half if continued: 1.406e-04
same from exp(-lam*tau/2): 1.397e-04
thermal rms angle: 7.43 deg
survivor rms angle: 60.06 deg
survivors within 60 deg, computed: 0.5271
survivors within 60 deg, formula: 0.5291
failure ratio, start 0.10 rad to axis: 0.5420
same ratio, formula: 0.5451
gap 0.00 ns: pair error 9.718e-07
gap 1.14 ns: pair error 2.446e-06
gap 2.27 ns: pair error 5.499e-06
gap 4.54 ns: pair error 1.727e-05
gap 9.09 ns: pair error 4.008e-05
full relaxation gap: 22.7 ns
extra on-time for the pair: 4.37 ns
pair error with extra on-time: 9.981e-07
penalty/A - 1 at delta: 2.57 %
penalty/A - 1 at 2*delta: 1.17 %
penalty at 2*delta: 97.45
drive 2.5: penalty 73.58, A 73.19
drive 3.0: penalty 93.41, A 93.42
drive 0.7, 1.82 us: long error 0.1597
drive 0.7: pair/long 1.0214
vector simulation, 3 tau_D: error 0.1121
Fokker-Planck: 0.1110; sampling sigma 0.0018
basis 200 to 260, largest relative shift: 2.4e-08
critical current: 25.5 uA; used 50.9 uA
RA: 5 ohm um^2; oxide 1 nm
voltage: 0.203 V; barrier field: 2.03 MV/cm
rough breakdown field: 10 MV/cm
rough heat conductivity: 10 W/(m K)
heating: 12.9 K; delta when hot: 58.18
rough exchange stiffness: 15 pJ/m
wall width: 34.4 nm
tilt by 10 mT in plane: 2.29 deg
current 5% low: long 4.896e-06, pair 2.135e-04
current 5% low: penalty 43.61
finished without a failed check
```
